# Barrier height and image permittivity from two internal-photoemission thresholds: verification in Python

```python
"""
Result under test: image-force lowering of a metal-semiconductor barrier.
Atomic units: V(x) = phi0 - F x - 1/(4 eps x), top = phi0 - sqrt(F/eps).
Two thresholds phi1, phi2 at fields F1 < F2 give, with r = sqrt(F2/F1),
  phi0 = (r phi1 - phi2)/(r - 1)
  eps  = ((sqrt(F2) - sqrt(F1))/(phi1 - phi2))**2
phi0: zero-field barrier, eps: relative image permittivity, F: interface field.
Thresholds are barrier tops. Printed energies in eV, lengths in nm, fields in MV/cm.
Silicon parameters are rough typical values.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp, trapezoid, cumulative_trapezoid
from scipy.optimize import minimize_scalar
from scipy.special import expit

HARTREE = sc.physical_constants["Hartree energy in eV"][0]
BOHR = sc.physical_constants["Bohr radius"][0] * 1e9      # nm
FIELD_AU = HARTREE / BOHR * 10.0                       # MV/cm per atomic unit
KB = sc.k / sc.e                                       # eV/K


def extract(phi1, phi2, f1, f2):
    """Barrier (eV) and permittivity from thresholds (eV) and fields (MV/cm)."""
    r = np.sqrt(f2 / f1)
    phi0 = (r * phi1 - phi2) / (r - 1)
    root_difference = np.sqrt(f2 / FIELD_AU) - np.sqrt(f1 / FIELD_AU)
    eps = (root_difference / ((phi1 - phi2) / HARTREE)) ** 2
    return phi0, eps


def numerical_top(phi0, eps, field, width=np.inf):
    """Maximize the barrier in SI units; width (nm) lets the field fall linearly."""
    def energy(x_nm):
        x = x_nm * 1e-9
        drop = field * 1e8 * x * (1 - x_nm / (2 * width))
        return phi0 - drop - sc.e / (16 * np.pi * sc.epsilon_0 * eps * x)
    best = minimize_scalar(lambda x: -energy(x), bounds=(0.05, 20),
                           method="bounded", options={"xatol": 1e-9})
    return -best.fun, best.x


# Image force from the Maxwell stress on the metal plane, then the work done
def stress_force(distance, eps):
    def ring(rho):
        normal_field = 2 * distance / (eps * (rho**2 + distance**2) ** 1.5)
        return eps * normal_field**2 / (8 * np.pi) * 2 * np.pi * rho
    return quad(ring, 0, np.inf)[0]


work = quad(lambda d: stress_force(d, 5.0), 2.0, np.inf)[0]
assert abs(work - 1 / (4 * 5.0 * 2.0)) < 1e-6

# Extraction and forward check
fields = np.array([0.1, 0.4])
thresholds = np.array([0.765, 0.730])
phi0, eps = extract(*thresholds, *fields)
lowering = HARTREE * np.sqrt(fields / FIELD_AU / eps)
x_top = BOHR / (2 * np.sqrt(eps * fields / FIELD_AU))
for i in range(2):
    top, position = numerical_top(phi0, eps, fields[i])
    assert abs(top - thresholds[i]) < 1e-7
    assert abs(position / x_top[i] - 1) < 1e-4
assert abs(phi0 - 0.800) < 5e-4 and abs(eps - 11.8) < 0.1
other = [numerical_top(0.67, 16.0, f)[0] for f in (0.05, 0.3)]
other_phi0, other_eps = extract(*other, 0.05, 0.3)
assert abs(other_phi0 - 0.67) < 1e-6 and abs(other_eps - 16) < 1e-3

# Error propagation against random sampling
sigma = 0.001
ratio = np.sqrt(fields[1] / fields[0])
sigma_phi0 = sigma * np.sqrt(ratio**2 + 1) / (ratio - 1)
sigma_eps = eps * 2 * np.sqrt(2) * sigma / (thresholds[0] - thresholds[1])
rng = np.random.default_rng(4)
noisy = thresholds[:, None] + sigma * rng.standard_normal((2, 200000))
sample_phi0, sample_eps = extract(noisy[0], noisy[1], *fields)
assert abs(sample_phi0.std() / sigma_phi0 - 1) < 0.01
assert abs(sample_eps.std() / sigma_eps - 1) < 0.03  # includes curvature of eps
eps_low = extract(0.7655, 0.7295, *fields)[1]
eps_high = extract(0.7645, 0.7305, *fields)[1]

# A third field separates the square-root law from a straight line in field
third_field = 0.2
third_root = numerical_top(phi0, eps, third_field)[0]
third_line = np.interp(third_field, fields, thresholds)

# Rough silicon parameters and depletion layer
doping, density_states = 5e16, 2.8e19                  # cm^-3
eps_static, gap, temperature = 11.7, 1.12, 300.0
mass, mass_light, mass_heavy = 0.26, 0.19, 0.92        # electron masses
kt = KB * temperature
width = eps_static * sc.epsilon_0 * fields * 1e8 / (sc.e * doping * 1e6) * 1e9
bending = fields * 0.1 * width / 2                     # volts
built_in = phi0 - kt * np.log(density_states / doping)
reverse_bias = bending + kt - built_in
field_fall_shift = np.array([
    numerical_top(phi0, eps, fields[i], width[i])[0] - thresholds[i]
    for i in range(2)])
first_order = fields * 0.1 * x_top**2 / (2 * width)
assert np.allclose(field_fall_shift, first_order, rtol=0.05)


# Tunnelling width of the barrier top, and the action of the full barrier
def tunnel_width(m):
    f = fields / FIELD_AU
    curvature = 4 * f**2 / (lowering / HARTREE)
    return HARTREE * np.sqrt(curvature / m) / (2 * np.pi)


def action_exponent(depth_ev, field, m):
    """Twice the integral of the decay constant at depth_ev below the top."""
    f, depth = field / FIELD_AU, depth_ev / HARTREE
    total = np.sqrt(f / eps) + depth
    half = np.sqrt(total**2 - f / eps) / (2 * f)
    middle = total / (2 * f)

    def integrand(angle):
        x = middle + half * np.sin(angle)
        excess = total - f * x - 1 / (4 * eps * x)
        return np.sqrt(2 * m * max(excess, 0.0)) * half * np.cos(angle)
    return 2 * quad(integrand, -np.pi / 2, np.pi / 2)[0]


smear = tunnel_width(mass)
for i in range(2):
    small = 1e-4 * lowering[i]
    assert abs(action_exponent(small, fields[i], mass) * smear[i] / small - 1) < 2e-3
action_ratio = action_exponent(smear[1], fields[1], mass)


# Synthetic yields: electron supply times the transmission of a parabolic barrier.
# This model leaves out the metal edge, which shifts the fitted thresholds.
def photo_yield(photon, top, s, thermal):
    energy = np.linspace(top - 0.7, photon + 0.7, 8001)
    supply = thermal * np.logaddexp(0, (photon - energy) / thermal)
    return trapezoid(supply * expit((energy - top) / s), energy)


window = np.linspace(0.20, 0.34, 29)
assert thresholds.max() + window.max() < gap


def read_thresholds(temp):
    line, parabola = [], []
    for top, s in zip(thresholds, smear):
        thermal = KB * temp
        y = np.array([photo_yield(top + w, top, s, thermal) for w in window])
        law = window**2 / 2 + np.pi**2 / 6 * (thermal**2 + s**2)
        assert np.allclose(y, law, rtol=1e-3)
        slope, offset = np.polyfit(window, np.sqrt(y), 1)
        line.append(top - offset / slope)
        a, b, _ = np.polyfit(window, y, 2)
        parabola.append(top - b / (2 * a))
    return np.array(line), np.array(parabola)


line_300, parabola_300 = read_thresholds(300.0)
line_77, parabola_77 = read_thresholds(77.0)
line_result_300 = extract(*line_300, *fields)
line_result_77 = extract(*line_77, *fields)
parabola_result = extract(*parabola_300, *fields)
assert np.all(line_300 < thresholds)
assert thresholds[1] - line_300[1] > thresholds[0] - line_300[0]
assert np.allclose(parabola_300, thresholds, atol=5e-4)
assert np.allclose(parabola_77, thresholds, atol=5e-4)
assert abs(parabola_result[1] - eps) < 0.3
assert line_result_300[1] < 0.9 * eps and line_result_77[1] < 0.9 * eps


# Avalanche multiplication of electrons entering from the metal
def ionization(x_scaled, peak):
    f = np.maximum(peak * 1e6 * (1 - x_scaled), 1e3)   # V/cm
    return 7.03e5 * np.exp(-1.231e6 / f), 1.582e6 * np.exp(-2.036e6 / f)


def multiplication(peak, width_nm):
    w = width_nm * 1e-7                                # cm
    x = np.linspace(0, 1, 20001)
    electron, hole = ionization(x, peak)
    inner = cumulative_trapezoid((electron - hole) * w, x, initial=0)
    formula = 1 / (1 - trapezoid(electron * w * np.exp(-inner), x))

    def rate(t, current):
        a, b = ionization(t, peak)
        return w * ((a - b) * current + b)
    solved = solve_ivp(rate, (1, 0), [1.0], rtol=1e-9, atol=1e-11)
    assert abs(formula * solved.y[0, -1] - 1) < 1e-4
    return formula


gain = [multiplication(fields[i], width[i]) for i in range(2)]
assert 1 <= gain[0] < gain[1] < 3

coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9
light, heavy = tunnel_width(mass_light), tunnel_width(mass_heavy)


def show(label, values, unit, digits=4):
    numbers = ", ".join(f"{v:.{digits}f}" for v in np.atleast_1d(values))
    print(f"{label}: {numbers} {unit}".rstrip())


print("Pairs are listed in the order low field, high field.")
show("Interface fields", fields, "MV/cm", 1)
show("Measured thresholds", thresholds, "eV", 3)
show("Coulomb constant e^2/(4 pi eps0)", coulomb, "eV nm", 5)
show("Atomic unit of field", FIELD_AU, "MV/cm", 2)
show("Square root of field ratio", ratio, "", 3)
show("Zero-field barrier", phi0, "eV", 4)
show("Relative image permittivity", eps, "", 3)
show("Barrier lowerings", lowering, "eV", 4)
show("Distances of barrier top from metal", x_top, "nm", 3)
show("Assumed error of each threshold", sigma, "eV", 4)
show("Resulting error of barrier", sigma_phi0, "eV", 4)
show("Resulting error of permittivity", sigma_eps, "", 2)
show("Permittivity range from rounding 0.0005 eV", [eps_low, eps_high], "", 2)
show("Third field", third_field, "MV/cm", 1)
show("Third threshold, square-root law", third_root, "eV", 4)
show("Third threshold, straight line in field", third_line, "eV", 4)
print(f"Rough silicon doping: {doping:.1e} cm^-3")
print(f"Rough conduction density of states: {density_states:.1e} cm^-3")
show("Rough silicon static permittivity", eps_static, "", 1)
show("Rough silicon gap", gap, "eV", 2)
show("Temperature", temperature, "K", 0)
show("Thermal energy kT", kt, "eV", 4)
show("Depletion widths", width, "nm", 1)
show("Built-in potential", built_in, "V", 3)
show("Reverse biases needed", reverse_bias, "V", 2)
show("Rise of top from falling field", field_fall_shift, "eV", 5)
show("Rough tunnelling mass", mass, "electron masses", 2)
show("Tunnelling widths s", smear, "eV", 4)
show("Light and heavy masses", [mass_light, mass_heavy], "electron masses", 2)
show("Tunnelling widths, light mass", light, "eV", 4)
show("Tunnelling widths, heavy mass", heavy, "eV", 4)
show("Full/parabolic action at depth s, high field", action_ratio, "", 3)
show("Fit window above top", [window[0], window[-1]], "eV", 2)
show("Straight-line thresholds at 300 K", line_300, "eV", 4)
show("Straight-line barrier at 300 K", line_result_300[0], "eV", 4)
show("Straight-line permittivity at 300 K", line_result_300[1], "", 2)
show("Straight-line thresholds at 77 K", line_77, "eV", 4)
show("Straight-line barrier at 77 K", line_result_77[0], "eV", 4)
show("Straight-line permittivity at 77 K", line_result_77[1], "", 2)
show("Parabola thresholds at 300 K", parabola_300, "eV", 4)
show("Parabola barrier at 300 K", parabola_result[0], "eV", 4)
show("Parabola permittivity at 300 K", parabola_result[1], "", 2)
show("Avalanche multiplication factors", gain, "", 3)
print("done: every assertion held")
```

Output:

```
Pairs are listed in the order low field, high field.
Interface fields: 0.1, 0.4 MV/cm
Measured thresholds: 0.765, 0.730 eV
Coulomb constant e^2/(4 pi eps0): 1.43996 eV nm
Atomic unit of field: 5142.21 MV/cm
Square root of field ratio: 2.000
Zero-field barrier: 0.8000 eV
Relative image permittivity: 11.755
Barrier lowerings: 0.0350, 0.0700 eV
Distances of barrier top from metal: 1.750, 0.875 nm
Assumed error of each threshold: 0.0010 eV
Resulting error of barrier: 0.0022 eV
Resulting error of permittivity: 0.95
Permittivity range from rounding 0.0005 eV: 11.11, 12.46
Third field: 0.2 MV/cm
Third threshold, square-root law: 0.7505 eV
Third threshold, straight line in field: 0.7533 eV
Rough silicon doping: 5.0e+16 cm^-3
Rough conduction density of states: 2.8e+19 cm^-3
Rough silicon static permittivity: 11.7
Rough silicon gap: 1.12 eV
Temperature: 300 K
Thermal energy kT: 0.0259 eV
Depletion widths: 129.3, 517.3 nm
Built-in potential: 0.636 V
Reverse biases needed: 0.04, 9.73 V
Rise of top from falling field: 0.00012, 0.00003 eV
Rough tunnelling mass: 0.26 electron masses
Tunnelling widths s: 0.0092, 0.0261 eV
Light and heavy masses: 0.19, 0.92 electron masses
Tunnelling widths, light mass: 0.0108, 0.0305 eV
Tunnelling widths, heavy mass: 0.0049, 0.0138 eV
Full/parabolic action at depth s, high field: 1.067
Fit window above top: 0.20, 0.34 eV
Straight-line thresholds at 300 K: 0.7555, 0.7131 eV
Straight-line barrier at 300 K: 0.7980 eV
Straight-line permittivity at 300 K: 7.99
Straight-line thresholds at 77 K: 0.7634, 0.7209 eV
Straight-line barrier at 77 K: 0.8059 eV
Straight-line permittivity at 77 K: 7.98
Parabola thresholds at 300 K: 0.7650, 0.7299 eV
Parabola barrier at 300 K: 0.8001 eV
Parabola permittivity at 300 K: 11.68
Avalanche multiplication factors: 1.000, 1.448
done: every assertion held
```
